# Why Continuum-Screened Coulomb Attraction Cannot Make 1.5 eV Nitride Traps: a numerical check

```python
"""Why continuum-screened Coulomb attraction cannot give a 1.5 eV nitride trap.

Result under test: a charge +Z e in a medium of relative permittivity eps
binds an electron of mass mu*m0 by mu*Ry*(Z/eps)^2, about 0.12 eV for
mu=0.5, eps=7.5, Z=1. Linear continuum polarization of the lattice by the
electron cannot raise this to 1.5 eV for Z=1 or 2; local bond distortion is not
modelled. A short-range well 7 to 9 eV deep gives 1.5 eV in this one-band model,
though a well deeper than the nitride gap strains the one-band picture.
Symbols: K = hbar^2/(2 mu m0) in eV nm^2, C = e^2/(4 pi eps0) in eV nm,
u(r) = r times the radial wavefunction, depth = minus the ground-state energy.
All energies are in eV and all lengths in nm. Material values are rough.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

mu, eps_s, eps_inf = 0.5, 7.5, 4.0
target, R, s_len = 1.5, 0.2, 0.05
field_MV_cm, T, attempt, density_cm3 = 1.0, 358.0, 1e13, 1e19
F = field_MV_cm * 0.1                       # V/nm
K = sc.hbar**2 / (2 * mu * sc.m_e) / sc.e * 1e18
C = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
Ry = sc.physical_constants["Rydberg constant times hc in eV"][0]

h = 0.0025
r = h * np.arange(1, 4001)                  # box radius 10 nm


def ground(V, kin=K):
    """Lowest energy and normalized u(r) from finite differences."""
    off = np.full(len(r) - 1, -kin / h**2)
    w, v = eigh_tridiagonal(2 * kin / h**2 + V, off,
                            select="i", select_range=(0, 0))
    return w[0], v[:, 0] / np.sqrt(h)


def hydrogenic(strength, mass=mu):
    """Depth for the potential -strength*C/r."""
    return mass * Ry * strength**2


# Hydrogenic level: grid solution against formula
V_coul = -C / (eps_s * r)
E0, u0 = ground(V_coul)
E_C = hydrogenic(1 / eps_s)
a_C = 2 * K * eps_s / C
assert abs(-E0 / E_C - 1) < 1e-3
assert abs(h * np.sum(u0**2 * r) / (1.5 * a_C) - 1) < 1e-3
pot_mean = h * np.sum(u0**2 * V_coul)
assert abs(pot_mean / (-2 * E_C) - 1) < 1e-3

# Kinetic price of a compact exponential orbital, checked by quadrature
a_try = C / (eps_s * target)
kin_try = K / a_try**2
norm2 = 4 / a_try**3
kin_q = quad(lambda x: K * norm2 * (1 - x / a_try)**2
             * np.exp(-2 * x / a_try), 0, 40 * a_try)[0]
pot_q = quad(lambda x: C / eps_s * norm2 * x * np.exp(-2 * x / a_try),
             0, 40 * a_try)[0]
assert abs(kin_q / kin_try - 1) < 1e-6 and abs(pot_q / target - 1) < 1e-6
assert kin_try > target

# What would be needed for the target, each parameter changed alone
eps_need = np.sqrt(mu * Ry / target)
mass_need = target * eps_s**2 / Ry
Z_need = eps_s * np.sqrt(target / (mu * Ry))
for energy in (ground(-C / (eps_need * r))[0],
               ground(V_coul, K * mu / mass_need)[0],
               ground(Z_need * V_coul)[0]):
    assert abs(-energy / target - 1) < 2e-3

# Lattice polarized by the electron: self-consistent depths and bounds
delta = 1 / eps_inf - 1 / eps_s


def polarized(Z):
    """Vertical and lattice-relaxed depths of a centre of charge Z."""
    phi = np.zeros_like(r)
    for _ in range(80):
        E, u = ground(Z * V_coul - C * delta * phi)
        p = h * u**2
        outer = np.cumsum((p / r)[::-1])[::-1] - p / r
        new = np.cumsum(p) / r + outer
        change = np.max(np.abs(new - phi))
        if change < 1e-7:
            break
        phi = 0.3 * phi + 0.7 * new
    assert change < 1e-5
    return -E, -(E + 0.5 * C * delta * np.sum(p * new))


lattice = {}
for Z in (1, 2):
    vert, relaxed = polarized(Z)
    vert_max = hydrogenic(Z / eps_s + delta)
    relaxed_max = hydrogenic(Z / eps_s + delta / 2)
    relaxed_min = hydrogenic(Z / eps_s + 5 * delta / 16)
    assert hydrogenic(Z / eps_s) < vert < vert_max < target
    assert relaxed_min * 0.999 < relaxed < relaxed_max
    lattice[Z] = (vert, vert_max, relaxed, relaxed_max)


# Incomplete screening close to the ion
def core_depth(s):
    return -ground(V_coul - C * (1 - 1 / eps_s) * np.exp(-r / s) / r)[0]


def core_trial(a):
    extra = 4 / a**3 / (2 / a + 1 / s_len)**2
    return K / a**2 - C / (eps_s * a) - C * (1 - 1 / eps_s) * extra


E_core = core_depth(s_len)
trial = -minimize_scalar(core_trial, bounds=(0.03, 2), method="bounded").fun
assert E_core > 0.999 * trial and E_C < E_core < target
s_need = brentq(lambda s: core_depth(s) - target, s_len, 1.0, xtol=1e-6)

# Short-range square well, with and without a Coulomb tail
inside = np.where(np.abs(r - R) < h / 2, 0.5, (r < R).astype(float))
U_min = np.pi**2 * K / (4 * R**2)
assert ground(-0.95 * U_min * inside)[0] > 0
assert ground(-1.10 * U_min * inside)[0] < 0
kappa = np.sqrt(target / K)
x = brentq(lambda y: y * np.cos(y) + kappa * R * np.sin(y),
           np.pi / 2, np.pi - 1e-9)
U_well = K * x**2 / R**2 + target
E_well, u_well = ground(-U_well * inside)
assert abs(-E_well / target - 1) < 5e-3
share = h * np.sum(u_well**2 * inside)
share_C = h * np.sum(u0**2 * inside)
U_tail = brentq(lambda U: -ground(V_coul - U * inside)[0] - target,
                0, 20, xtol=1e-6)
assert 0 < U_tail < U_well
E_no_tail = ground(-U_tail * inside)[0]
left = max(0.0, -E_no_tail)
assert left < target
scan = [(U, -ground(V_coul - U * inside)[0]) for U in (0, 2, 4, 6, 8)]

# Field, tunnelling, temperature and overlap of neighbouring centres
lowering = 2 * np.sqrt(C * F / eps_s)
top = -minimize_scalar(lambda y: C / (eps_s * y) + F * y,
                       bounds=(0.05, 20), method="bounded").fun
assert abs(-top / lowering - 1) < 1e-6
F_crit = E_C**2 * eps_s / (4 * C) * 10       # MV/cm
exit_nm = target / F
tunnel = 4 * target**1.5 / (3 * np.sqrt(K) * F)
tunnel_q = 2 * quad(lambda y: np.sqrt(max(target - F * y, 0) / K),
                    0, exit_nm)[0]
assert abs(tunnel_q / tunnel - 1) < 1e-6
kT = sc.k * T / sc.e


def emission_time(depth):
    return np.exp(depth / kT) / attempt


overlap = (density_cm3 * 1e-21)**(1 / 3) * a_C

print(f"Inputs: mass {mu} m0, eps_s {eps_s}, eps_inf {eps_inf}")
print(f"Target depth {target} eV, well radius {R} nm")
print(f"K = {K:.5f} eV nm^2, C = {C:.5f} eV nm, Ry = {Ry:.4f} eV")
print(f"Coulomb depth, formula: {E_C:.4f} eV = {E_C*sc.e:.3e} J")
print(f"Coulomb depth, grid: {-E0:.4f} eV")
print(f"Coulomb orbit radius a_C: {a_C:.4f} nm")
print(f"Mean potential energy, grid: {pot_mean:.4f} eV")
print(f"Target / Coulomb depth: {target/E_C:.2f}")
print(f"Radius where mean attraction is 1.5 eV: {a_try:.4f} nm")
print(f"Kinetic energy at that radius: {kin_try:.3f} eV")
print(f"Permittivity needed alone: {eps_need:.3f}")
print(f"Mass needed alone: {mass_need:.3f} m0")
print(f"Charge needed alone: {Z_need:.3f} e")
print(f"Delta = 1/eps_inf - 1/eps_s: {delta:.5f}")
for Z, (vert, vmax, rel, rmax) in lattice.items():
    print(f"Z={Z} hydrogenic depth, eps_s: {hydrogenic(Z/eps_s):.4f} eV")
    print(f"Z={Z} vertical depth: {vert:.4f} eV, bound {vmax:.4f} eV")
    print(f"Z={Z} relaxed depth: {rel:.4f} eV, bound {rmax:.4f} eV")
print(f"Incomplete screening, s={s_len} nm: depth {E_core:.4f} eV")
print(f"Screening length s needed for target: {s_need:.4f} nm")
print(f"Well only: least depth that binds {U_min:.3f} eV")
print(f"Well only: kR = {x:.4f}, kappa R = {kappa*R:.4f}")
print(f"Well only: U for target {U_well:.3f} eV")
print(f"Well only: grid level depth {-E_well:.4f} eV")
print(f"Decay length outside well 1/kappa: {1/kappa:.4f} nm")
print(f"Probability inside R, well-only state: {share:.4f}")
print(f"Probability inside R, Coulomb state: {share_C:.4f}")
print(f"Well plus Coulomb: U for target {U_tail:.3f} eV")
print(f"Same well, Coulomb removed: depth {left:.4f} eV (0 = unbound)")
for U, depth in scan:
    print(f"Coulomb plus well U={U} eV: depth {depth:.4f} eV")
print(f"Field {field_MV_cm} MV/cm: barrier lowering {lowering:.4f} eV")
print(f"Field that lowers barrier by E_C: {F_crit:.4f} MV/cm")
print(f"1.5 eV triangular barrier: exit at {exit_nm:.1f} nm")
print(f"1.5 eV tunnelling exponent: {tunnel:.2f}")
print(f"Temperature {T} K: kT = {kT:.5f} eV")
print(f"Attempt rate: {attempt:.1e} 1/s")
print(f"Emission time, Coulomb depth: {emission_time(E_C):.2e} s")
print(f"Emission time, 1.5 eV: {emission_time(target):.2e} s")
print(f"Emission time, 1.5 eV minus lowering: "
      f"{emission_time(target-lowering):.2e} s")
print(f"Trap density {density_cm3:.1e} cm^-3: n^(1/3) a_C = {overlap:.3f}")
print("all tests passed")
```

Printed output:

```
Inputs: mass 0.5 m0, eps_s 7.5, eps_inf 4.0
Target depth 1.5 eV, well radius 0.2 nm
K = 0.07620 eV nm^2, C = 1.43996 eV nm, Ry = 13.6057 eV
Coulomb depth, formula: 0.1209 eV = 1.938e-20 J
Coulomb depth, grid: 0.1209 eV
Coulomb orbit radius a_C: 0.7938 nm
Mean potential energy, grid: -0.2419 eV
Target / Coulomb depth: 12.40
Radius where mean attraction is 1.5 eV: 0.1280 nm
Kinetic energy at that radius: 4.651 eV
Permittivity needed alone: 2.130
Mass needed alone: 6.201 m0
Charge needed alone: 3.522 e
Delta = 1/eps_inf - 1/eps_s: 0.11667
Z=1 hydrogenic depth, eps_s: 0.1209 eV
Z=1 vertical depth: 0.2838 eV, bound 0.4252 eV
Z=1 relaxed depth: 0.1973 eV, bound 0.2499 eV
Z=2 hydrogenic depth, eps_s: 0.4838 eV
Z=2 vertical depth: 0.7790 eV, bound 0.9996 eV
Z=2 relaxed depth: 0.6263 eV, bound 0.7186 eV
Incomplete screening, s=0.05 nm: depth 0.1711 eV
Screening length s needed for target: 0.1403 nm
Well only: least depth that binds 4.700 eV
Well only: kR = 1.9902, kappa R = 0.8874
Well only: U for target 9.046 eV
Well only: grid level depth 1.5001 eV
Decay length outside well 1/kappa: 0.2254 nm
Probability inside R, well-only state: 0.5580
Probability inside R, Coulomb state: 0.0147
Well plus Coulomb: U for target 6.756 eV
Same well, Coulomb removed: depth 0.4222 eV (0 = unbound)
Coulomb plus well U=0 eV: depth 0.1209 eV
Coulomb plus well U=2 eV: depth 0.1847 eV
Coulomb plus well U=4 eV: depth 0.4596 eV
Coulomb plus well U=6 eV: depth 1.1437 eV
Coulomb plus well U=8 eV: depth 2.1750 eV
Field 1.0 MV/cm: barrier lowering 0.2771 eV
Field that lowers barrier by E_C: 0.1905 MV/cm
1.5 eV triangular barrier: exit at 15.0 nm
1.5 eV tunnelling exponent: 88.74
Temperature 358.0 K: kT = 0.03085 eV
Attempt rate: 1.0e+13 1/s
Emission time, Coulomb depth: 5.04e-12 s
Emission time, 1.5 eV: 1.31e+08 s
Emission time, 1.5 eV minus lowering: 1.64e+04 s
Trap density 1.0e+19 cm^-3: n^(1/3) a_C = 0.171
all tests passed
```
